# Neutral 180° Wall Energy near Second-Order and Tricritical Ferroelectric Transitions: verification in Python

```python
"""
Energy of a neutral 180 degree ferroelectric wall in Landau-Ginzburg theory.
Density: a P^2/2 + b P^4/4 + c P^6/6 + g (dP/dx)^2/2, with a = a0 (T - T0) < 0.
Results under test:
  second order (b > 0, c = 0): energy = (2 sqrt2/3) sqrt(g) |a|^(3/2) / b
  tricritical  (b = 0, c > 0): energy = sqrt3 asinh(1/sqrt2) sqrt(g/c) |a|
Strain coupling adds K (Ps^2 - P^2)^2 inside the wall; Ps is the domain value.
With K > 0 the tricritical energy goes over to the power 3/4 close to T0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def ps_squared(a, b, c):
    return -2 * a / (b + np.sqrt(b * b - 4 * a * c))


def landau(P, a, b, c):
    return a * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6


def excess(P, a, b, c, K=0.0):
    s = ps_squared(a, b, c)
    return landau(P, a, b, c) - landau(np.sqrt(s), a, b, c) + K * (s - P**2)**2


NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)


def energy_quadrature(a, b, c, g, K=0.0):
    ps = np.sqrt(ps_squared(a, b, c))
    return ps * np.sum(WEIGHTS * np.sqrt(2 * g * excess(ps * NODES, a, b, c, K)))


def energy_formula(a, b, c, g, K=0.0):
    s = ps_squared(a, b, c)
    p = np.sqrt(s)
    m = 2 * s + 1.5 * (b + 4 * K) / c
    bracket = (p * np.sqrt(s + m) * (2 * s - m)
               + m * (4 * s + m) * np.arcsinh(p / np.sqrt(m)))
    return np.sqrt(g * c / 3) * bracket / 4


def law_second_order(a, b, g):
    return 2 * np.sqrt(2) / 3 * np.sqrt(g) * abs(a)**1.5 / b


def law_tricritical(a, c, g):
    return np.sqrt(3) * np.arcsinh(1 / np.sqrt(2)) * np.sqrt(g / c) * abs(a)


def relax_wall(a, b, c, g, K, length, spacing):
    """Stationary state of the discretized energy on a half line, P(0) = 0."""
    n = int(round(length / spacing))
    x = spacing * np.arange(n + 1)
    s = ps_squared(a, b, c)
    ps = np.sqrt(s)
    tail = a + 3 * b * s + 5 * c * s**2 + 8 * K * s
    P = ps * np.tanh(x * np.sqrt(tail / g) / 2)
    P[-1] = ps
    converged = False
    for _ in range(60):
        q = P[1:-1]
        force = a * q + b * q**3 + c * q**5 - 4 * K * q * (s - q**2)
        residual = g * (2 * q - P[:-2] - P[2:]) / spacing**2 + force
        curvature = a + 3 * b * q**2 + 5 * c * q**4 - 4 * K * s + 12 * K * q**2
        bands = np.full((3, n - 1), -g / spacing**2)
        bands[1] = 2 * g / spacing**2 + curvature
        step = solve_banded((1, 1), bands, residual)
        P[1:-1] -= step
        if np.max(np.abs(step)) < 1e-10 * ps:
            converged = True
            break
    assert converged and np.all(np.diff(P) > -1e-8 * ps)
    W = excess(P, a, b, c, K)
    half = (g / 2 * np.sum(np.diff(P)**2) / spacing
            + spacing * (np.sum(W) - W[0] / 2 - W[-1] / 2))
    return x, P, 2 * half


def local_exponent(energy, a):
    h = 1.01
    return np.log(energy(a * h) / energy(a / h)) / (2 * np.log(h))


def strain_stiffness(young, poisson, q_par, q_perp):
    return (young * (q_par**2 + q_perp**2 + 2 * poisson * q_par * q_perp)
            / (2 * (1 - poisson**2)))


def fluctuation(A, g, D, cutoff):
    """Part of <dP^2>/(kB T) removed by the stiffness A; D is the dipolar term."""
    xi = np.sqrt(g / A)
    d = D / A

    def h(X):
        return np.arctan(np.sqrt(d / X)) / np.sqrt(X * d) if d > 0 else 1 / X
    value = quad(lambda t: t * t * (h(t * t) - h(1 + t * t)), 0, cutoff * xi,
                 limit=500)[0]
    return value / (2 * np.pi**2 * A * xi**3)


# Factorization of the excess density, with a eliminated by equilibrium
P_, p_, b_, c_ = sp.symbols("P p b c", positive=True)
a_ = -b_ * p_**2 - c_ * p_**4
raw = landau(P_, a_, b_, c_) - landau(p_, a_, b_, c_)
factored = (p_**2 - P_**2)**2 * (c_ * (P_**2 + 2 * p_**2) / 6 + b_ / 4)
# Rational coefficients are exact, so the difference must vanish identically
assert sp.expand(raw - factored) == 0

# Crossover formula against quadrature of the raw polynomial
for a, b, c, g, K in [(-1, 1, 1, 1, 0), (-0.3, 0.2, 2, 0.7, 0.4),
                      (-2, 0, 1.5, 3, 0), (-0.5, 0, 1, 1, 0.3)]:
    assert np.isclose(energy_formula(a, b, c, g, K),
                      energy_quadrature(a, b, c, g, K), rtol=1e-9)

# Direct relaxation on one fixed grid: energies, exponents and profiles
slopes = []
for b, c in [(1.0, 0.0), (0.0, 1.0)]:
    energies = []
    for a in (-0.5, -2.0):
        x, P, e = relax_wall(a, b, c, 1.0, 0.0, 30.0, 0.02)
        energies.append(e)
        ps = np.sqrt(ps_squared(a, b, c))
        if c == 0:
            target = law_second_order(a, b, 1.0)
            shape = np.tanh(x * np.sqrt(abs(a) / 2))
            barrier = a * a / (4 * b)
        else:
            target = law_tricritical(a, c, 1.0)
            sh = np.sinh(x * np.sqrt(abs(a)))
            shape = sh / np.sqrt(1.5 + sh**2)
            barrier = abs(a)**1.5 / (3 * np.sqrt(c))
        assert np.isclose(e, target, rtol=5e-4)
        assert np.max(np.abs(P / ps - shape)) < 5e-4
        assert np.isclose(excess(0.0, a, b, c), barrier, rtol=1e-12)
    slopes.append(np.log(energies[1] / energies[0]) / np.log(4))
assert abs(slopes[0] - 1.5) < 1e-3 and abs(slopes[1] - 1.0) < 1e-3
e_strained = relax_wall(-0.5, 0.0, 1.0, 1.0, 0.3, 30.0, 0.02)[2]
assert np.isclose(e_strained, energy_formula(-0.5, 0, 1, 1, 0.3), rtol=5e-4)

# First correction to the second-order law when c > 0
small = 1e-4
correction = (1 - energy_quadrature(-small, 1, 1, 1)
              / law_second_order(-small, 1, 1)) / small
assert abs(correction - 23 / 30) < 1e-3

# A quartic coefficient drifting through zero at T0 keeps the linear law
for drift in (-0.5, 0.5):
    ratio = energy_quadrature(-1e-6, drift * 1e-6, 1, 1) / law_tricritical(-1e-6, 1, 1)
    assert abs(ratio - 1) < 1e-3

# Strain term from minimization over the normal strain, in-plane strains fixed
young, nu, q1, q2 = 1.0, 0.3, 0.8, -0.3
compliance = ((1 + nu) * np.eye(3) - nu * np.ones((3, 3))) / young
stiffness = np.linalg.inv(compliance)
Q = np.array([q2, q2, q1])          # wall normal, in-plane across P, along P
for P in (0.0, 0.4, 0.8):
    def elastic(normal_strain):
        misfit = np.array([normal_strain, Q[1], Q[2]]) - Q * P**2
        return misfit @ stiffness @ misfit / 2
    assert np.isclose(minimize_scalar(elastic).fun,
                      strain_stiffness(young, nu, q1, q2) * (1 - P**2)**2, rtol=1e-7)

# Limits with strain: power 3/4 at the tricritical point, 3/2 at second order
K = 0.2
e_tri = lambda a: energy_quadrature(a, 0, 1, 1, K)
e_sec = lambda a: energy_quadrature(a, 1, 1, 1, K)
assert abs(local_exponent(e_tri, -1e-8) - 0.75) < 1e-3
assert abs(local_exponent(e_sec, -1e-6) - 1.5) < 1e-3
assert np.isclose(e_tri(-1e-8), 4 / 3 * np.sqrt(2 * K) * 1e-6, rtol=1e-3)
assert np.isclose(e_sec(-1e-6), 4 / 3 * np.sqrt(2 * (0.25 + K)) * 1e-9, rtol=1e-3)

# Fluctuation integral without dipolar term against its closed form
assert np.isclose(fluctuation(2.0, 0.5, 0.0, 1e3),
                  np.sqrt(2.0) / (4 * np.pi * 0.5**1.5), rtol=2e-3)

# Worked example: rough values in the regime of Sn2P2S6, SI inside the program
T0, a0, b, c, g = 340.0, 1.6e6, 8e8, 6e10, 1e-10
young, nu, q1, q2 = 50e9, 0.3, 0.08, -0.03
lattice, eps_background = 0.7e-9, 7.0
K = strain_stiffness(young, nu, q1, q2)
to_mev_nm2 = 1e-18 / const.e * 1e3

print(f"T0 = {T0:.0f} K; a0 = {a0:.2e} J m/(C^2 K)")
print(f"b (second-order case) = {b:.2e} J m^5/C^4; b (tricritical) = 0")
print(f"c = {c:.2e} J m^9/C^6; g = {g:.2e} J m^3/C^2")
print(f"Young modulus = {young/1e9:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"electrostriction along P, across P = {q1:.3f}, {q2:.3f} m^4/C^2")
print(f"strain stiffness K = {K:.3e} J m^5/C^4")
print(f"tricritical prefactor sqrt3 asinh(1/sqrt2) = {law_tricritical(-1, 1, 1):.5f}")
print(f"second-order prefactor 2 sqrt2/3 = {law_second_order(-1, 1, 1):.5f}")
print(f"relaxed-wall exponents, second order, tricritical = {slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"correction coefficient: numerical {correction:.4f}, 23/30 = {23/30:.4f}")
print(f"crossover b^2/(c a0) = {b*b/(c*a0):.2f} K below T0")
print(f"strain crossover 9K^2/(c a0) = {9*K*K/(c*a0):.2f} K below T0")

cases = [("second order", b, 0.0), ("tricritical", 0.0, 0.0),
         ("tricritical with strain", 0.0, K)]
for name, b_case, K_case in cases:
    energy = lambda a: energy_formula(a, b_case, c, g, K_case)
    for dT in (0.01, 0.1, 1.0, 10.0):
        a = -a0 * dT
        print(f"{name}, T0-T = {dT:g} K: energy = {energy(a)*to_mev_nm2:.4g} meV/nm^2,"
              f" local exponent = {local_exponent(energy, a):.3f}")
for dT in (0.01, 0.1, 1.0, 10.0):
    a = -a0 * dT
    print(f"pure 3/2 law, T0-T = {dT:g} K: {law_second_order(a, b, g)*to_mev_nm2:.4g} meV/nm^2")

a = -a0 * 10.0
print("At T0-T = 10 K:")
print(f"|a| = {abs(a):.2e} J m/C^2")
print(f"length sqrt(g/|a|) = {np.sqrt(g/abs(a))*1e9:.3f} nm")
for name, b_case, K_case in cases:
    e = energy_formula(a, b_case, c, g, K_case)
    ps = np.sqrt(ps_squared(a, b_case, c))
    print(f"{name}: Ps = {ps*100:.2f} uC/cm^2, energy = {e*1e3:.4f} mJ/m^2")
    discrete = relax_wall(a, b_case, c, g, K_case, 50 * lattice, lattice)[2]
    print(f"{name}: energy change on {lattice*1e9:.1f} nm lattice = {100*(discrete/e-1):.3f} %")

s = ps_squared(a, 0.0, c)
A = a + 5 * c * s**2
thermal = const.k * (T0 - 10.0)
cutoff = np.pi / lattice
D = 1 / (const.epsilon_0 * eps_background)
print(f"background permittivity = {eps_background:.0f}; cutoff = {cutoff*1e-9:.2f} 1/nm")
print(f"tricritical fluctuation/Ps^2, no dipolar term = "
      f"{100*thermal*fluctuation(A, g, 0.0, cutoff)/s:.2f} %")
print(f"tricritical fluctuation/Ps^2, with dipolar term = "
      f"{100*thermal*fluctuation(A, g, D, cutoff)/s:.2f} %")
print("all tests passed")
```

Output:

```
T0 = 340 K; a0 = 1.60e+06 J m/(C^2 K)
b (second-order case) = 8.00e+08 J m^5/C^4; b (tricritical) = 0
c = 6.00e+10 J m^9/C^6; g = 1.00e-10 J m^3/C^2
Young modulus = 50 GPa; Poisson ratio = 0.30
electrostriction along P, across P = 0.080, -0.030 m^4/C^2
strain stiffness K = 1.610e+08 J m^5/C^4
tricritical prefactor sqrt3 asinh(1/sqrt2) = 1.14052
second-order prefactor 2 sqrt2/3 = 0.94281
relaxed-wall exponents, second order, tricritical = 1.5000, 1.0000
correction coefficient: numerical 0.7665, 23/30 = 0.7667
crossover b^2/(c a0) = 6.67 K below T0
strain crossover 9K^2/(c a0) = 2.43 K below T0
second order, T0-T = 0.01 K: energy = 0.0001487 meV/nm^2, local exponent = 1.499
second order, T0-T = 0.1 K: energy = 0.004655 meV/nm^2, local exponent = 1.489
second order, T0-T = 1 K: energy = 0.135 meV/nm^2, local exponent = 1.416
second order, T0-T = 10 K: energy = 2.841 meV/nm^2, local exponent = 1.222
tricritical, T0-T = 0.01 K: energy = 0.00465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 0.1 K: energy = 0.0465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 1 K: energy = 0.465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 10 K: energy = 4.65 meV/nm^2, local exponent = 1.000
tricritical with strain, T0-T = 0.01 K: energy = 0.01813 meV/nm^2, local exponent = 0.766
tricritical with strain, T0-T = 0.1 K: energy = 0.109 meV/nm^2, local exponent = 0.796
tricritical with strain, T0-T = 1 K: energy = 0.7236 meV/nm^2, local exponent = 0.853
tricritical with strain, T0-T = 10 K: energy = 5.599 meV/nm^2, local exponent = 0.922
pure 3/2 law, T0-T = 0.01 K: 0.0001489 meV/nm^2
pure 3/2 law, T0-T = 0.1 K: 0.004708 meV/nm^2
pure 3/2 law, T0-T = 1 K: 0.1489 meV/nm^2
pure 3/2 law, T0-T = 10 K: 4.708 meV/nm^2
At T0-T = 10 K:
|a| = 1.60e+07 J m/C^2
length sqrt(g/|a|) = 2.500 nm
second order: Ps = 10.47 uC/cm^2, energy = 0.4551 mJ/m^2
second order: energy change on 0.7 nm lattice = -0.151 %
tricritical: Ps = 12.78 uC/cm^2, energy = 0.7450 mJ/m^2
tricritical: energy change on 0.7 nm lattice = -0.177 %
tricritical with strain: Ps = 12.78 uC/cm^2, energy = 0.8970 mJ/m^2
tricritical with strain: energy change on 0.7 nm lattice = -0.263 %
background permittivity = 7; cutoff = 4.49 1/nm
tricritical fluctuation/Ps^2, no dipolar term = 15.77 %
tricritical fluctuation/Ps^2, with dipolar term = 1.08 %
all tests passed
```
